**Epstein drag: specular, diffuse and insulating spheres**

For a sphere of radius $a$ moving slowly at speed $V$ through a dilute gas of number density $n$, atomic mass $m$ and mean thermal speed $c$, the specular drag is $(4\pi/3)a^2nmcV$. Diffuse reflection from a uniform wall at temperature $T_w$ multiplies it by $1+(\pi/8)\sqrt{T_w/T}$, where $T$ is the gas temperature; this is $1+\pi/8$ when the two are equal. The program integrates the full drifting Maxwellian over velocities and surface patches and asserts agreement with these formulas and with the insulating-sphere factor $1+9\pi/64$. It also asserts the beam-geometry averages, the local number and energy fluxes, and the recoil formula at a drift of 1.5 times $\sqrt{2kT/m}$. The computed ratios are 1.39270 for equal temperatures, 1.55536 for a wall at twice the gas temperature, and 1.44179 for an insulating sphere, each patch of which returns all the energy it receives to the gas, with no loss by radiation. For a polymer grain of radius 4 µm in argon at 0.1 Torr and 300 K, the damping rate is 14.1 s⁻¹ for specular and 19.6 s⁻¹ for diffuse reflection. The remaining output sizes finite speed, mean free path, grain heating and ion wind, using rough plasma and material inputs. The grain potential of −7 V is assumed, not found from current balance. With collisionless ions and the other inputs unchanged, the currents would balance near −11.7 V, and the ion wind would then be slightly more than the grain's weight instead of about half of it.

## Check in Python

```python
"""Free-molecular (Epstein) drag on a slow sphere.
Result under test, for radius a, gas density n, atomic mass m, mean speed c:
  specular reflection:            F = (4 pi/3) a^2 n m c V
  diffuse, uniform wall at T_w:   F times 1 + (pi/8) sqrt(T_w/T)
  diffuse, insulating sphere:     F times 1 + 9 pi/64 (no radiation)
Scaled units for the tests: n = m = a = 1, speeds in sqrt(2kT/m), so kT = 1/2.
S is the scaled drift speed of the gas, along +z, in the frame of the sphere.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi
mean_speed = 2 / np.sqrt(pi)

# Quadrature: polar cosine on the sphere, inward normal speed, tangential speed
cos_t, weight_cos = np.polynomial.legendre.leggauss(40)
sin_t = np.sqrt(1 - cos_t**2)
nodes, weights = np.polynomial.legendre.leggauss(140)
w, weight_w = 5 * (nodes + 1), 5 * weights
x, weight_x = np.polynomial.hermite.hermgauss(8)

# Mean normal momentum and mean energy of an atom emitted by a wall at T
emission = weight_w * w * np.exp(-w**2)
emit_momentum = np.sum(emission * w) / np.sum(emission)
emit_energy = np.sum(emission * (w**2 / 2 + 0.5)) / np.sum(emission)


def surface_fluxes(S):
    """Incident number, normal and tangential momentum, and energy per area."""
    drift_n, drift_t = S * cos_t, -S * sin_t
    f = weight_w * np.exp(-(w[None, :] + drift_n[:, None])**2) / np.sqrt(pi)
    number = f @ w
    vt = drift_t[:, None] + x[None, :]
    mean_vt = vt @ weight_x / np.sqrt(pi)
    mean_vt2 = (vt**2 + x[None, :]**2) @ weight_x / np.sqrt(pi)
    energy = 0.5 * (f @ w**3 + number * mean_vt2)
    return number, -(f @ w**2), number * mean_vt, energy


def surface_drag(S, wall, ratio=1.0):
    """Drag from patch-by-patch momentum balance, without linearisation."""
    number, p_normal, p_tangent, energy = surface_fluxes(S)
    if wall == "specular":
        stress = 2 * p_normal * cos_t
    else:
        if wall == "insulating":
            ratio = energy / (number * emit_energy)
        recoil = number * emit_momentum * np.sqrt(ratio)
        stress = (p_normal - recoil) * cos_t - p_tangent * sin_t
    return 2 * pi * np.sum(weight_cos * stress)


def beam_average(S):
    """Average of |g| g_z over the drifting Maxwellian."""
    g, mu = w[:, None], cos_t[None, :]
    density = np.exp(-(g**2 - 2 * g * S * mu + S**2)) / pi**1.5
    return 2 * pi * weight_w @ (g**4 * mu * density) @ weight_cos


# Beam geometry: impact points uniform over the disc seen by the beam
disc = (np.arange(200000) + 0.5) / 200000
normal = np.array([np.sqrt(disc), -np.sqrt(1 - disc)])
beam = np.array([0.0, 1.0])
reflected = beam[:, None] - 2 * (beam @ normal) * normal
mean_reflected = reflected[1].mean()
mean_inward = -normal[1].mean()
assert abs(mean_reflected) < 1e-10
assert abs(mean_inward - 2 / 3) < 1e-6
assert abs(emit_momentum - pi * mean_speed / 4) < 1e-10

# Slow-sphere drags; relative corrections are of order S^2 = 1e-6
S = 1e-3
linear = 4 * pi / 3 * mean_speed * S
specular = surface_drag(S, "specular")
diffuse = surface_drag(S, "diffuse")
hot = surface_drag(S, "diffuse", 2.0)
insulating = surface_drag(S, "insulating")
assert abs(specular / linear - 1) < 2e-6
assert abs(diffuse / specular - (1 + pi / 8)) < 2e-6
assert abs(hot / specular - (1 + pi / 8 * np.sqrt(2))) < 2e-6
assert abs(insulating / specular - (1 + 9 * pi / 64)) < 1e-5
assert abs(beam_average(S) / (4 / 3 * mean_speed * S) - 1) < 2e-6

# Beam reduction and linear recoil force must hold for a fast sphere too
fast = 1.5
fast_specular = surface_drag(fast, "specular")
fast_extra = surface_drag(fast, "diffuse") - fast_specular
assert abs(pi * beam_average(fast) / fast_specular - 1) < 1e-8
assert abs(fast_extra / (pi**2 * mean_speed * fast / 6) - 1) < 1e-8

# Local fluxes and wall temperature: the part odd in the polar cosine
number, _, _, energy = surface_fluxes(S)
temperature = energy / (number * emit_energy)


def odd_slope(values):
    return (values - values[::-1]) / (2 * S * cos_t)


assert np.max(abs(odd_slope(number) + 1 / 2)) < 1e-5
assert np.max(abs(odd_slope(energy) + 5 / 8)) < 1e-5
assert np.max(abs(odd_slope(temperature) + 1 / (2 * mean_speed))) < 1e-5

# Worked example: rough laboratory values, SI units
k, e = const.k, const.e
radius, grain_density = 4e-6, 1510.0
pressure_torr, T = 0.1, 300.0
pressure = pressure_torr * const.torr
m = 39.95 * const.atomic_mass
n = pressure / (k * T)
c = np.sqrt(8 * k * T / (pi * m))
thermal = np.sqrt(2 * k * T / m)
V = 0.01
grain_mass = 4 * pi / 3 * radius**3 * grain_density
weight = grain_mass * const.g
force_s = 4 * pi / 3 * radius**2 * n * m * c * V
force_d = (1 + pi / 8) * force_s
direct = surface_drag(V / thermal, "diffuse") * n * m * thermal**2 * radius**2
assert abs(direct / force_d - 1) < 1e-6
rate_s, rate_d = force_s / (grain_mass * V), force_d / (grain_mass * V)
settle_s, settle_d = const.g / rate_s, const.g / rate_d

# Neglected effects: rough inputs for argon, the polymer and the plasma
atom_diameter, conductivity = 0.36e-9, 0.2
free_path = 1 / (np.sqrt(2) * n * pi * atom_diameter**2)
heat_transfer = n * k * c / 2
biot = heat_transfer * radius / conductivity
ion_density, electron_eV, grain_volt, ionization_eV = 1e15, 3.0, 7.0, 16.0
ion_speed = np.sqrt(electron_eV * e / m)
debye = np.sqrt(const.epsilon_0 * electron_eV / (ion_density * e))


def ion_cross_sections(v):
    """Collection and Coulomb momentum-transfer areas, cut at debye."""
    collect = pi * radius**2 * (1 + 2 * e * grain_volt / (m * v**2))
    b90 = radius * e * grain_volt / (m * v**2)
    b_c2 = collect / pi
    scatter = 2 * pi * b90**2 * np.log((debye**2 + b90**2) / (b_c2 + b90**2))
    return collect, scatter, b90


def ion_force(v):
    collect, scatter, _ = ion_cross_sections(v)
    return ion_density * m * v**2 * (collect + scatter)


collect, scatter, b90 = ion_cross_sections(ion_speed)
# Deflection integral with lengths in units of b90
integral = quad(lambda b: 2 * pi * b * (1 - np.cos(2 * np.arctan(1 / b))),
                np.sqrt(collect / pi) / b90, debye / b90, limit=200)[0]
assert abs(integral * b90**2 / scatter - 1) < 1e-6
wind = ion_force(ion_speed)
dv = 0.001 * ion_speed
wind_slope = (ion_force(ion_speed + dv) - ion_force(ion_speed - dv)) / (2 * dv)
pair_eV = ionization_eV + electron_eV / 2 + grain_volt + 2 * electron_eV
heating = ion_density * ion_speed * collect * pair_eV * e / (4 * pi * radius**2)
excess = heating / heat_transfer
warm_factor = 1 + pi / 8 * np.sqrt(1 + excess / T)


def speed_error(s):
    line = (1 + pi / 8) * 4 * pi / 3 * mean_speed * s
    return 100 * (surface_drag(s, "diffuse") / line - 1)


print(f"Mean reflected beam component, specular: {abs(mean_reflected):.6f}")
print(f"Mean inward-normal component along beam: {mean_inward:.6f}")
print(f"Quadrature specular drag / formula: {specular / linear:.6f}")
print(f"Quadrature diffuse / specular: {diffuse / specular:.5f}")
print(f"1 + pi/8: {1 + pi / 8:.5f}")
print(f"Quadrature ratio, wall at twice gas T: {hot / specular:.5f}")
print(f"Quadrature ratio, insulating sphere: {insulating / specular:.5f}")
print(f"1 + 9 pi/64: {1 + 9 * pi / 64:.5f}")
print(f"Grain radius: {radius * 1e6:.1f} um")
print(f"Grain density (rough): {grain_density:.0f} kg/m3")
print(f"Gas pressure: {pressure_torr:.2f} Torr = {pressure:.2f} Pa")
print(f"Gas temperature: {T:.0f} K")
print(f"Argon atomic mass: {m:.3e} kg")
print(f"Gas number density: {n:.3e} m^-3")
print(f"Mean atomic speed: {c:.1f} m/s")
print(f"Grain mass: {grain_mass:.3e} kg")
print(f"Grain weight: {weight:.3e} N")
print(f"Grain speed: {V * 100:.1f} cm/s")
print(f"Drag, specular: {force_s:.3e} N")
print(f"Drag, diffuse: {force_d:.3e} N")
print(f"Damping rate, specular: {rate_s:.2f} s^-1")
print(f"Damping rate, diffuse: {rate_d:.2f} s^-1")
print(f"Stopping distance, specular: {V / rate_s * 1e3:.3f} mm")
print(f"Stopping distance, diffuse: {V / rate_d * 1e3:.3f} mm")
print(f"Settling speed, specular: {settle_s:.3f} m/s")
print(f"Settling speed, diffuse: {settle_d:.3f} m/s")
print(f"S at diffuse settling speed: {settle_d / thermal:.2e}")
print(f"Excess over linear diffuse drag, S=0.1: {speed_error(0.1):.3f} %")
print(f"Excess over linear diffuse drag, S=1: {speed_error(1.0):.1f} %")
print(f"Argon atom diameter (rough): {atom_diameter * 1e9:.2f} nm")
print(f"Mean free path: {free_path * 1e3:.2f} mm")
print(f"Radius / mean free path: {100 * radius / free_path:.2f} %")
print(f"Grain heat conductivity (rough): {conductivity:.1f} W/(m K)")
print(f"Gas heat-transfer coefficient: {heat_transfer:.2f} W/(m2 K)")
print(f"Biot number: {biot:.1e}")
print(f"Ion density (rough): {ion_density:.1e} m^-3")
print(f"Electron temperature (rough): {electron_eV:.1f} eV")
print(f"Grain potential (rough): {-grain_volt:.1f} V")
print(f"Argon ionization energy (rough): {ionization_eV:.0f} eV")
print(f"Ion flow speed: {ion_speed:.0f} m/s")
print(f"Screening length: {debye * 1e3:.3f} mm")
print(f"Energy per ion-electron pair: {pair_eV:.1f} eV")
print(f"Plasma heating of grain: {heating:.1f} W/m2")
print(f"Grain excess temperature, gas cooling only: {excess:.2f} K")
print(f"Diffuse factor at that temperature: {warm_factor:.5f}")
print(f"Steady ion-wind force: {wind:.2e} N")
print(f"Ion-wind force / weight: {wind / weight:.2f}")
print(f"Ion-wind force / diffuse drag: {wind / force_d:.1f}")
print(f"|Ion-wind slope| / drag slope: {abs(wind_slope) * V / force_d:.1e}")
print("PASS")
```

Running it gives:

```
Mean reflected beam component, specular: 0.000000
Mean inward-normal component along beam: 0.666667
Quadrature specular drag / formula: 1.000000
Quadrature diffuse / specular: 1.39270
1 + pi/8: 1.39270
Quadrature ratio, wall at twice gas T: 1.55536
Quadrature ratio, insulating sphere: 1.44179
1 + 9 pi/64: 1.44179
Grain radius: 4.0 um
Grain density (rough): 1510 kg/m3
Gas pressure: 0.10 Torr = 13.33 Pa
Gas temperature: 300 K
Argon atomic mass: 6.634e-26 kg
Gas number density: 3.219e+21 m^-3
Mean atomic speed: 398.7 m/s
Grain mass: 4.048e-13 kg
Grain weight: 3.970e-12 N
Grain speed: 1.0 cm/s
Drag, specular: 5.706e-14 N
Drag, diffuse: 7.947e-14 N
Damping rate, specular: 14.10 s^-1
Damping rate, diffuse: 19.63 s^-1
Stopping distance, specular: 0.709 mm
Stopping distance, diffuse: 0.509 mm
Settling speed, specular: 0.696 m/s
Settling speed, diffuse: 0.500 m/s
S at diffuse settling speed: 1.41e-03
Excess over linear diffuse drag, S=0.1: 0.144 %
Excess over linear diffuse drag, S=1: 13.4 %
Argon atom diameter (rough): 0.36 nm
Mean free path: 0.54 mm
Radius / mean free path: 0.74 %
Grain heat conductivity (rough): 0.2 W/(m K)
Gas heat-transfer coefficient: 8.86 W/(m2 K)
Biot number: 1.8e-04
Ion density (rough): 1.0e+15 m^-3
Electron temperature (rough): 3.0 eV
Grain potential (rough): -7.0 V
Argon ionization energy (rough): 16 eV
Ion flow speed: 2692 m/s
Screening length: 0.407 mm
Energy per ion-electron pair: 30.5 eV
Plasma heating of grain: 18.6 W/m2
Grain excess temperature, gas cooling only: 2.10 K
Diffuse factor at that temperature: 1.39407
Steady ion-wind force: 1.94e-12 N
Ion-wind force / weight: 0.49
Ion-wind force / diffuse drag: 24.4
|Ion-wind slope| / drag slope: 1.3e-04
PASS
```
